# The limits q→0 and ω→0 of f_xc do not commute: test program

```python
# Result under test (3D uniform Fermi liquid, T=0, atomic units):
#   f_xc = 1/chi0 - 1/chi_proper
#   omega->0 first: f = K_xc/n^2 ;  q->0 first: f = (K_xc + 4 mu_xc/3)/n^2
#   mu_xc = mu0 (F2/5 - F1/3)/(1+F1/3), mu0 = n kF^2/5, m* = 1+F1/3
#   if l>=2 distortions relax at rate gamma: mu -> mu u/(u+gamma), mu = mu0+mu_xc
#   approach to the static value: N0 (f(sig)-f(0)) = C2 sig^2 + O(sig^3),
#   C2 = (m*-1)(pi^2/4-1) + m* sum_{l>=1} F_l t_l/(1+F_l/(2l+1)),
#   t_l = (pi P_l(0)/2)^2 for even l, -<P_l(c)/c>^2 for odd l
# Symbols: omega = i u, sig = u/(q kF), N0 = kF/pi^2, F_l Landau parameters,
# K_xc = n^2 d2(E_xc/V)/dn2, mu = shear modulus, dE/V = mu u_ij u_ij.
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.special import eval_legendre
from scipy.constants import physical_constants as pc, e as qe
from pyscf.dft import libxc

pi = np.pi
HA = pc['Hartree energy in eV'][0]
A0 = pc['Bohr radius'][0] * 1e10
KER, MOD = HA * A0**3, HA / A0**3          # to eV A^3, to eV/A^3
GPA = qe / 1e-30 / 1e9

def panels(br, m):
    x, w = leggauss(m)
    br = np.asarray(br, float)
    lo, h = br[:-1, None], np.diff(br)[:, None] / 2
    return (lo + h * (1 + x)).ravel(), (h * w).ravel()

# ---- Landau kinetic equation on an angular grid; results in units of 1/N0 ----
GRIDS = {}
def inv_chi(F, ms, sig, g, N):
    if N not in GRIDS:
        GRIDS[N] = leggauss(N)
    c, w = GRIDS[N]
    K = np.zeros((N, N))
    for l, Fl in enumerate(F):
        P = eval_legendre(l, c)
        K += Fl * np.outer(P, P * w / 2)
    C = np.eye(N) - np.outer(np.ones(N), w / 2) - 3 * np.outer(c, c * w / 2)
    M = np.diag(1j * sig * ms - c) - c[:, None] * K + 1j * g * ms * C
    nu = np.linalg.solve(M, c.astype(complex))
    return 1 / (ms * np.real(nu @ w) / 2)

def f_landau(F, ms, sig, g=0.0, N=60):
    return inv_chi([], 1.0, sig, 0.0, N) - inv_chi(F, ms, sig, g, N)

def f_qfirst(F, ms, ratio=0.0):            # Richardson in 1/sig^2, ratio = gamma/u
    return (4 * f_landau(F, ms, 200., 200. * ratio) - f_landau(F, ms, 100., 100. * ratio)) / 3

def gap_formula(F, ratio=0.0):             # N0*(4/3)(mu u/(u+gamma)-mu0)/n^2
    return 0.8 * ((1 + F[2] / 5) / (1 + F[1] / 3) / (1 + ratio) - 1)

def c2_formula(F, ms):
    c, w = leggauss(20)
    tot = 0.0
    for l in range(1, len(F)):
        if l % 2 == 0:
            t = (pi * eval_legendre(l, 0.0) / 2)**2
        else:
            t = -(np.sum(w * eval_legendre(l, c) / c) / 2)**2
        tot += F[l] * t / (1 + F[l] / (2 * l + 1))
    return (ms - 1) * (pi**2 / 4 - 1) + ms * tot

print("Landau model sets, gap = N0*(f_qfirst - f_static), dimensionless")
for F in ([-0.4, 0.3, -0.6, 0.5, -0.3], [-0.4, 0.3, -0.6, -0.8, 0.9], [-0.4, 0.3, 0.5, 0.5, -0.3]):
    ms = 1 + F[1] / 3
    fs = f_landau(F, ms, 0.0)
    gap = f_qfirst(F, ms) - fs
    assert abs(fs - ((1 + F[0]) / ms - 1)) < 1e-10
    assert abs(gap - gap_formula(F)) < 1e-5
    # grid error of a pole at distance sig from the axis is about exp(-2 N sig)
    dev = {s: f_landau(F, ms, s, N=N) - fs for s, N in ((0.01, 1000), (0.02, 600), (0.04, 600))}
    c2 = (8 * dev[0.01] / 0.01**2 - 6 * dev[0.02] / 0.02**2 + dev[0.04] / 0.04**2) / 3
    print(f" F={F}: gap {gap:.5f}, formula {gap_formula(F):.5f}")
    print(f"   N0(f-f_static) at sig=.01,.02,.04: {dev[0.01]:.3e} {dev[0.02]:.3e} {dev[0.04]:.3e}")
    print(f"   C2 extrapolated {c2:.4f}, formula {c2_formula(F, ms):.4f}")
    assert abs(dev[0.02]) < 5e-3
    assert abs(c2 - c2_formula(F, ms)) < 3e-3   # extrapolation leaves 8e-6 * sig^5 coefficient
F = [-0.4, 0.3, -0.6]
grow = f_landau(F, 1.05 * 1.1, 200.) / f_landau(F, 1.05 * 1.1, 100.)
assert abs(grow - 4) < 0.02
print(f" m* 5% off 1+F1/3: f(sig=200)/f(sig=100) = {grow:.4f}")

# ---- exchange energy per volume of a compressed or sheared Fermi sea ----
def e_x(n, a, kap):                        # strain diag(e^a, e^a, e^-2a)
    k = (3 * pi**2 * n)**(1 / 3)
    p, wp = panels([0, k, 2 * k], 40)
    c, wc = leggauss(40)
    ov = 4 * pi / 3 * k**3 * (1 - 0.75 * p / k + p**3 / (16 * k**3))
    m2 = np.exp(2 * a) * (1 - c**2) + np.exp(-4 * a) * c**2
    v = 4 * pi / (p[:, None]**2 * m2[None, :] + kap**2)
    return -2 * pi * np.sum(wp * p**2 * ov * (v @ wc)) / (2 * pi)**6

def moduli(n, kap, h=1e-3):
    e0 = e_x(n, 0, kap)
    K = (e_x(n * (1 + h), 0, kap) + e_x(n * (1 - h), 0, kap) - 2 * e0) / h**2
    mu = (e_x(n, h, kap) + e_x(n, -h, kap) - 2 * e0) / (12 * h**2)
    return K, mu

# ---- first-order exchange kernel at finite q, kF=1, in units of pi/kF^2 ----
def fx_diagram(q, u):
    edge = 1 - q / 2
    zs, wz = panels([0, .03, .1, .25, .5, .75, edge - .05, edge, 1 + q / 2], 10)
    r = np.array([0, 1e-5, 1e-4, 1e-3, 3e-3, 1e-2, 3e-2, .1, .3, .6, .8, .9, .97, 1])
    hi = lambda z: np.maximum(-1.0, -(z - q / 2)**2)   # squared disk radii minus 1
    lo = lambda z: np.maximum(-1.0, -(z + q / 2)**2)
    chi0 = np.sum(wz * (hi(zs) - lo(zs)) * 2 * np.real(1 / (1j * u - q * zs))) / (4 * pi**2)
    tot = 0.0
    for z, w in zip(zs, wz):
        br = r * z
        if z > edge:
            br = np.unique(np.append(br, z - edge))
        d, wd = panels(br, 8)
        zp = z - d
        xi, wx = panels([lo(z), hi(z)], 16)
        def W(c):
            den = 2 * np.sqrt(c[:, None] * (1 + xi)[None, :])
            ta = (hi(zp) + c)[:, None] - xi[None, :]
            tb = (lo(zp) + c)[:, None] - xi[None, :]
            return (np.arcsinh(ta / den) - np.arcsinh(tb / den)) @ wx
        D = 1j * u - q * z
        same = W(d**2) * (q * d / (D * (1j * u - q * zp)))**2
        opp = W((z + zp)**2) * (q * (z + zp) / (D * (1j * u + q * zp)))**2
        tot += w * np.sum(wd * 2 * np.real(same - opp))
    chi1 = 2 * tot / (16 * pi**3)
    return chi1 / chi0**2 / pi

# ---- worked example ----
rs_A, kap_A = 2.0, 1.5
rs, kap = rs_A / A0, kap_A * A0
n = 3 / (4 * pi * rs**3)
kF = (3 * pi**2 * n)**(1 / 3)
N0, mu0, unit = kF / pi**2, n * kF**2 / 5, pi / kF**2
c, w = leggauss(40)
tk = lambda a: 0.3 * n * kF**2 * ((np.exp(2*a)*(1 - c**2) + np.exp(-4*a)*c**2) @ w) / 2
assert abs((tk(1e-3) + tk(-1e-3) - 2 * tk(0)) / 12e-6 / mu0 - 1) < 1e-5
print(f"rs = {rs_A:.1f} A, n = {n/A0**3:.5f} A^-3, kF = {kF/A0:.5f} A^-1")
print(f"EF = {kF**2/2*HA:.4f} eV, 1/N0 = {KER/N0:.3f} eV A^3, mu0 = {mu0*MOD:.5f} eV/A^3")

Kx, mux = moduli(n, 0.0)
f_ldax = np.ravel(libxc.eval_xc('LDA_X,', np.array([n]), spin=0, deriv=2)[2][0])[0]
f_alda = np.ravel(libxc.eval_xc('LDA_X,LDA_C_PW', np.array([n]), spin=0, deriv=2)[2][0])[0]
dF = 0.5 * np.sum(w * (-1 / (pi * kF * (1 - c))) * (eval_legendre(2, c) - c))
assert abs(dF * 2 * pi * kF - 1) < 1e-10
assert abs(mux / (mu0 * dF) - 1) < 1e-5 and abs(mux / (n * kF / (10 * pi)) - 1) < 1e-5
assert abs(Kx / n**2 / f_ldax - 1) < 1e-5 and abs(f_ldax / unit + 1) < 1e-10
f_dyn = (Kx + 4 * mux / 3) / n**2
assert abs(f_dyn / unit + 0.6) < 1e-5
print("Coulomb gas, first-order exchange")
print(f" e_x = {e_x(n,0,0.0)/n*HA:.4f} eV, F2/5-F1/3 = {dF:.5f}")
print(f" K_x = {Kx*MOD:.5f} eV/A^3")
print(f" mu_x = {mux*MOD:.6f} eV/A^3 = {mux*MOD*GPA:.4f} GPa")
print(f" K_x/n^2 = {Kx/n**2*KER:.3f} eV A^3, gap 4mu_x/(3n^2) = {4*mux/3/n**2*KER:.3f} eV A^3")
print(f" sum = {f_dyn*KER:.3f} eV A^3, ratio to static = {f_dyn*n**2/Kx:.5f}")
print(f" ALDA kernel (PW92) = {f_alda*KER:.3f} eV A^3, gap/|ALDA| = {4*mux/3/n**2/abs(f_alda):.4f}")
print(" diagrams: q (A^-1), u (eV), u/(q kF), f kF^2/pi, f (eV A^3)")
tab = {}
for q, u in [(.2, 0), (.1, 0), (.02, 0), (.002, 1e-4), (.002, 2e-4), (.0025, .0025), (.01, .01),
             (.01, .03), (.1, 1.), (.002, 1.), (.002, .3), (.002, .1)]:
    tab[q, u] = fx_diagram(q, u)
    print(f"  {q*kF/A0:.5f} {u*kF**2*HA:.5f} {u/q:7.2f} {tab[q,u]:.5f} {tab[q,u]*unit*KER:.3f}")
st = f_ldax / unit
assert abs(tab[.02, 0] - st) < 3e-4
assert abs(tab[.02, 0] - st) < abs(tab[.1, 0] - st) < abs(tab[.2, 0] - st)
assert abs(tab[.002, 1e-4] - st) < min(2e-3, 0.4 * abs(tab[.002, 2e-4] - st))
assert abs(tab[.0025, .0025] - tab[.01, .01]) < 1e-3
for u in (1., .3, .1):
    assert abs(tab[.002, u] - f_dyn / unit) < 1e-3

print(f"Yukawa gas, Hartree-Fock, kappa = {kap_A:.1f} A^-1")
c, w = leggauss(60)
fint = -0.5 * 4 * pi / (2 * kF**2 * (1 - c) + kap**2)
al = [N0 * 0.5 * np.sum(w * fint * eval_legendre(l, c)) for l in range(13)]
def sigma_x(k):
    p, wp = panels([0, kF], 40)
    v = 1 / (k**2 + p[:, None]**2 + kap**2 - 2 * k * p[:, None] * c[None, :])
    return -np.sum(wp * p**2 * (v @ w)) / pi
h = 1e-3 * kF
ms_sig = 1 / (1 + (sigma_x(kF + h) - sigma_x(kF - h)) / (2 * h * kF))
ms = 1 / (1 - al[1])
FY = [(2 * l + 1) * ms * a for l, a in enumerate(al)]
assert abs(ms_sig - (1 + 3 * ms_sig * al[1] / 3)) < 1e-6
KY, muY = moduli(n, kap)
fs, fd = f_landau(FY, ms, 0.0) / N0, f_qfirst(FY, ms) / N0
assert abs(fs - KY / n**2) * N0 < 1e-5
assert abs(fd - (KY + 4 * muY / 3) / n**2) * N0 < 1e-5
assert abs(muY / (mu0 * (FY[2] / 5 - FY[1] / 3) / (1 + FY[1] / 3)) - 1) < 1e-4
print(f" F0..F3 = {FY[0]:.5f} {FY[1]:.5f} {FY[2]:.5f} {FY[3]:.5f}")
print(f" m* from dSigma/dk = {ms_sig:.6f}, 1+F1/3 = {1+FY[1]/3:.6f}")
print(f" from energy: K_xc = {KY*MOD:.6f} eV/A^3")
print(f" from energy: mu_xc = {muY*MOD:.6f} eV/A^3 = {muY*MOD*GPA:.4f} GPa")
print(f" K/n^2 = {KY/n**2*KER:.4f}, 4mu/(3n^2) = {4*muY/3/n**2*KER:.4f} eV A^3")
print(f" kinetic eq.: static {fs*KER:.4f}, q first {fd*KER:.4f} eV A^3")
for ratio in (1.0, 1000.0):
    fc = f_qfirst(FY, ms, ratio) / N0
    ref = (KY + 4 / 3 * ((mu0 + muY) / (1 + ratio) - mu0)) / n**2
    assert abs(fc - ref) * N0 < 1e-5
    print(f" gamma/u = {ratio:g}: q first {fc*KER:.4f}, formula {ref*KER:.4f} eV A^3")
print(f" -4mu0/(3n^2) = {-4*mu0/3/n**2*KER:.4f} eV A^3")
print("PASS")
```

Running it gives:

```
Landau model sets, gap = N0*(f_qfirst - f_static), dimensionless
 F=[-0.4, 0.3, -0.6, 0.5, -0.3]: gap -0.16000, formula -0.16000
   N0(f-f_static) at sig=.01,.02,.04: -9.307e-05 -3.602e-04 -1.350e-03
   C2 extrapolated -0.9624, formula -0.9625
 F=[-0.4, 0.3, -0.6, -0.8, 0.9]: gap -0.16000, formula -0.16000
   N0(f-f_static) at sig=.01,.02,.04: 1.087e-05 3.255e-05 5.211e-05
   C2 extrapolated 0.1378, formula 0.1380
 F=[-0.4, 0.3, 0.5, 0.5, -0.3]: gap -0.00000, formula 0.00000
   N0(f-f_static) at sig=.01,.02,.04: -1.800e-05 -6.766e-05 -2.390e-04
   C2 extrapolated -0.1914, formula -0.1914
 m* 5% off 1+F1/3: f(sig=200)/f(sig=100) = 4.0013
rs = 2.0 A, n = 0.02984 A^-3, kF = 0.95958 A^-1
EF = 3.5082 eV, 1/N0 = 78.374 eV A^3, mu0 = 0.04188 eV/A^3
Coulomb gas, first-order exchange
 e_x = -3.2987 eV, F2/5-F1/3 = 0.31343
 K_x = -0.04375 eV/A^3
 mu_x = 0.013125 eV/A^3 = 2.1029 GPa
 K_x/n^2 = -49.129 eV A^3, gap 4mu_x/(3n^2) = 19.652 eV A^3
 sum = -29.478 eV A^3, ratio to static = 0.60000
 ALDA kernel (PW92) = -54.867 eV A^3, gap/|ALDA| = 0.3582
 diagrams: q (A^-1), u (eV), u/(q kF), f kF^2/pi, f (eV A^3)
  0.19192 0.00000    0.00 -1.00559 -49.404
  0.09596 0.00000    0.00 -1.00139 -49.198
  0.01919 0.00000    0.00 -1.00006 -49.132
  0.00192 0.00070    0.05 -0.99885 -49.073
  0.00192 0.00140    0.10 -0.99547 -48.907
  0.00240 0.01754    1.00 -0.79265 -38.942
  0.00960 0.07016    1.00 -0.79268 -38.944
  0.00960 0.21049    3.00 -0.63783 -31.336
  0.09596 7.01640   10.00 -0.60035 -29.495
  0.00192 7.01640  500.00 -0.60000 -29.477
  0.00192 2.10492  150.00 -0.60001 -29.478
  0.00192 0.70164   50.00 -0.60015 -29.485
Yukawa gas, Hartree-Fock, kappa = 1.5 A^-1
 F0..F3 = -0.28989 -0.13839 -0.04395 -0.01255
 m* from dSigma/dk = 0.953870, 1+F1/3 = 0.953870
 from energy: K_xc = -0.017836 eV/A^3
 from energy: mu_xc = 0.001639 eV/A^3 = 0.2626 GPa
 K/n^2 = -20.0284, 4mu/(3n^2) = 2.4544 eV A^3
 kinetic eq.: static -20.0284, q first -17.5739 eV A^3
 gamma/u = 1: q first -50.1507, formula -50.1507 eV A^3
 gamma/u = 1000: q first -82.6626, formula -82.6624 eV A^3
 -4mu0/(3n^2) = -62.6992 eV A^3
PASS
```
